# Supercells from Hermite Forms and Their Folded Wavevectors from Smith Forms: verification in Python

```python
"""Supercells of index n and the wavevectors that fold onto their Gamma point.

Result under test: superlattices of index n correspond one to one to Hermite
matrices H (upper triangular, entries above a pivot reduced modulo it). With
U H V = D = diag(d1, d2, d3), U and V unimodular and d1 | d2 | d3, the
primitive wavevectors folding onto the supercell Gamma point are
kappa = V (j1/d1, j2/d2, j3/d3), a group Z/d1 x Z/d2 x Z/d3.
Symbols: rows of A are primitive vectors, rows of H A supercell vectors,
rows of B = 2 pi A^-T reciprocal vectors, and k = kappa B.
Energies and lengths inside the program are in Hartree atomic units.
"""
from collections import Counter
from fractions import Fraction
from itertools import product
from math import gcd

import numpy as np
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANG = physical_constants["Bohr radius"][0] * 1e10


def hermite_forms(n):
    forms = []
    for a in range(1, n + 1):
        for b in range(1, n + 1):
            if n % (a * b):
                continue
            c = n // (a * b)
            for x, y, z in product(range(b), range(c), range(c)):
                forms.append(np.array([[a, x, y], [0, b, z], [0, 0, c]]))
    return forms


def count_formula(n):
    return sum(b * (n // (a * b)) ** 2
               for a in range(1, n + 1) for b in range(1, n + 1)
               if n % (a * b) == 0)


def smith_form(matrix):
    """Return U, D, V with U @ matrix @ V = D."""
    D = np.array(matrix, dtype=int)
    U, V = np.eye(3, dtype=int), np.eye(3, dtype=int)
    for t in range(3):
        while True:
            _, i, j = min((abs(D[i, j]), i, j) for i in range(t, 3)
                          for j in range(t, 3) if D[i, j] != 0)
            for rows in (D, U):
                rows[[t, i]] = rows[[i, t]]
            for cols in (D, V):
                cols[:, [t, j]] = cols[:, [j, t]]
            for i in range(t + 1, 3):
                q = D[i, t] // D[t, t]
                D[i] -= q * D[t]
                U[i] -= q * U[t]
            for j in range(t + 1, 3):
                q = D[t, j] // D[t, t]
                D[:, j] -= q * D[:, t]
                V[:, j] -= q * V[:, t]
            if D[t + 1:, t].any() or D[t, t + 1:].any():
                continue
            bad = [i for i in range(t + 1, 3)
                   if (D[i, t + 1:] % D[t, t]).any()]
            if not bad:
                break
            D[t] += D[bad[0]]
            U[t] += U[bad[0]]
        if D[t, t] < 0:
            D[t] *= -1
            U[t] *= -1
    return U, D, V


def folded_points(n, d, V):
    """Labels j and integer numerators n*kappa, reduced modulo n."""
    labels = np.array(list(product(*(range(x) for x in d))))
    return labels, ((labels * (n // d)) @ V.T) % n


def group_name(d):
    return "x".join(f"Z{x}" for x in d if x > 1) or "trivial"


def subgroups_by_search(n):
    """All subgroups of (Z/n)^3 with n^2 elements, by exhaustive joining."""
    pts = np.array(list(product(range(n), repeat=3)))
    weights = np.array([n * n, n, 1])
    table = (((pts[:, None] + pts[None]) % n) @ weights).tolist()
    cyclic = {frozenset((((t * g) % n) @ weights).item()
                        for t in range(n)) for g in pts}
    found = {frozenset([0])}
    frontier = list(found)
    while frontier:
        group = frontier.pop()
        for c in cyclic:
            if c <= group:
                continue
            new = frozenset(table[x][y] for x in group for y in c)
            if new not in found:
                found.add(new)
                frontier.append(new)
    return {g for g in found if len(g) == n * n}


# Hermite matrices against an exhaustive search. A sublattice of index n
# contains n Z^3, so it is a subgroup of (Z/n)^3 with n^2 elements.
for n in range(2, 7):
    searched = subgroups_by_search(n)
    coeff = np.array(list(product(range(n), repeat=3)))
    weights = np.array([n * n, n, 1])
    forms = hermite_forms(n)
    spans = [frozenset((((coeff @ H) % n) @ weights).tolist())
             for H in forms]
    assert len(set(spans)) == len(forms)
    assert set(spans) == searched
    assert len(searched) == count_formula(n)
    print(f"index {n}: superlattices by search = {len(searched)}, "
          f"by formula = {count_formula(n)}")

# Folding group against the phase condition exp(i k.R) = 1, in a triclinic
# lattice, on a grid twice as fine as the predicted wavevectors need.
triclinic = np.array([[3.1, 0.2, -0.4], [0.7, 4.3, 0.5], [-0.3, 1.1, 5.2]])
triclinic_recip = 2 * np.pi * np.linalg.inv(triclinic).T
group_counts = {}
cells_tested = 0
for n in range(1, 9):
    grid = np.array(list(product(range(2 * n), repeat=3)))
    k_grid = grid / (2 * n) @ triclinic_recip
    all_sets = set()
    group_counts[n] = Counter()
    for H in hermite_forms(n):
        U, D, V = smith_form(H)
        d = np.diag(D)
        assert (U @ H @ V == D).all() and (D == np.diag(d)).all()
        assert abs(round(np.linalg.det(U))) == 1
        assert abs(round(np.linalg.det(V))) == 1
        assert d[1] % d[0] == 0 and d[2] % d[1] == 0
        minors = np.rint(n * np.linalg.inv(H)).astype(int)
        assert d[0] == np.gcd.reduce(H.ravel())
        assert d[0] * d[1] == np.gcd.reduce(minors.ravel())
        assert d.prod() == n
        phases = np.exp(1j * k_grid @ (H @ triclinic).T)
        unit = (abs(phases - 1) < 1e-9).all(axis=1)
        direct = set(map(tuple, grid[unit].tolist()))
        numer = folded_points(n, d, V)[1]
        assert set(map(tuple, (2 * numer).tolist())) == direct
        assert len(direct) == n
        for q in range(1, n + 1):
            killed = sum(all(q * x % (2 * n) == 0 for x in p)
                         for p in direct)
            assert killed == np.prod([gcd(int(x), q) for x in d])
        all_sets.add(frozenset(direct))
        group_counts[n][group_name(d)] += 1
        cells_tested += 1
    assert len(all_sets) == len(hermite_forms(n))
print(f"superlattices tested for folding, index 1 to 8: {cells_tested}")
for n in (4, 8):
    text = ", ".join(f"{g}: {c}" for g, c in sorted(group_counts[n].items()))
    print(f"index {n}: {count_formula(n)} superlattices; by group {text}")

# Model fcc crystal with a smooth local potential.
EDGE_ANG, COEFF_EV, CUTOFF_EV = 4.0, 2.0, 200.0
edge = EDGE_ANG / BOHR_ANG
cutoff = CUTOFF_EV / HARTREE_EV
A = edge / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
B = 2 * np.pi * np.linalg.inv(A).T
waves = 2 * np.pi / edge * np.array(
    [[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]])
MESH = 40


def plane_wave_matrix(cell, k):
    """Plane-wave indices m and Hamiltonian, potential sampled in space."""
    recip = 2 * np.pi * np.linalg.inv(cell).T
    reach = np.sqrt(2 * cutoff) + np.linalg.norm(k)
    bound = np.ceil(reach * np.linalg.norm(cell, axis=1)
                    / (2 * np.pi)).astype(int)
    m = np.array(list(product(*(range(-x, x + 1) for x in bound))))
    kinetic = 0.5 * ((k + m @ recip) ** 2).sum(axis=1)
    keep = kinetic < cutoff
    m, kinetic = m[keep], kinetic[keep]
    s = np.array(list(product(range(MESH), repeat=3))) / MESH
    values = 2 * COEFF_EV / HARTREE_EV * np.cos(
        s @ cell @ waves.T).sum(axis=1)
    fourier = np.fft.fftn(values.reshape((MESH,) * 3)) / MESH ** 3
    diff = (m[:, None] - m[None]) % MESH
    ham = fourier[diff[..., 0], diff[..., 1], diff[..., 2]]
    return m, ham + np.diag(kinetic)


print(f"fcc cubic edge = {EDGE_ANG:.2f} angstrom")
print(f"potential Fourier coefficient = {COEFF_EV:.2f} eV")
print(f"kinetic cutoff = {CUTOFF_EV:.0f} eV")

# The conventional cubic cell, brought to its unique Hermite matrix.
cubic = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
assert np.allclose(cubic @ A, edge * np.eye(3))
matches = []
for H in hermite_forms(4):
    W = cubic @ np.linalg.inv(H)
    if np.allclose(W, np.rint(W), atol=1e-9):
        matches.append((H, np.rint(W).astype(int)))
assert len(matches) == 1
H_cubic, W_cubic = matches[0]
assert (smith_form(cubic)[1] == smith_form(H_cubic)[1]).all()
print(f"cubic cell in primitive vectors C = {cubic.tolist()}")
print(f"W in C = W H: {W_cubic.tolist()}")

shifts = np.array(list(product(range(-2, 3), repeat=3)))
worst = 0.0
for name, H in (("cubic", H_cubic), ("chain", np.diag([1, 1, 4]))):
    n = round(np.linalg.det(H))
    U, D, V = smith_form(H)
    d = np.diag(D)
    print(f"{name} cell: H = {H.tolist()}")
    print(f"  U = {U.tolist()}")
    print(f"  V = {V.tolist()}")
    print(f"  Smith diagonal = {d.tolist()}, group {group_name(d)}")
    m, ham = plane_wave_matrix(H @ A, np.zeros(3))
    wave_labels = (m @ U.T) % d
    differ = (wave_labels[:, None] != wave_labels[None]).any(axis=2)
    assert abs(ham[differ]).max() < 1e-12
    full = np.linalg.eigvalsh(ham)
    collected = []
    for label, numer in zip(*folded_points(n, d, V)):
        k = numer / n @ B
        prim_m, prim_ham = plane_wave_matrix(A, k)
        levels = np.linalg.eigvalsh(prim_ham)
        own = (wave_labels == label).all(axis=1)
        assert own.sum() == len(prim_m)
        block = np.linalg.eigvalsh(ham[np.ix_(own, own)])
        assert np.allclose(block, levels, atol=1e-10)
        collected.extend(levels)
        size = np.linalg.norm((numer / n + shifts) @ B, axis=1).min()
        kappa = ",".join(str(Fraction(int(x), n)) for x in numer)
        ev = levels[:2] * HARTREE_EV
        print(f"  j={label.tolist()} kappa=({kappa}) "
              f"|k|min={size / BOHR_ANG:.4f} 1/angstrom, "
              f"{len(prim_m)} waves, E1,E2 = {ev[0]:.4f}, {ev[1]:.4f} eV")
    error = abs(np.sort(collected) - full).max()
    assert error < 1e-10
    worst = max(worst, error)
    print(f"  supercell plane waves at Gamma = {len(m)}")
    lowest = ", ".join(f"{e:.4f}" for e in full[:7] * HARTREE_EV)
    print(f"  seven lowest supercell Gamma levels = {lowest} eV")
    print(f"  lowest level = {full[0]:.6f} hartree")
print(f"largest folding mismatch of levels = {worst * HARTREE_EV:.0e} eV")
print("checks complete")
```

Running it gives:

```
index 2: superlattices by search = 7, by formula = 7
index 3: superlattices by search = 13, by formula = 13
index 4: superlattices by search = 35, by formula = 35
index 5: superlattices by search = 31, by formula = 31
index 6: superlattices by search = 91, by formula = 91
superlattices tested for folding, index 1 to 8: 390
index 4: 35 superlattices; by group Z2xZ2: 7, Z4: 28
index 8: 155 superlattices; by group Z2xZ2xZ2: 1, Z2xZ4: 42, Z8: 112
fcc cubic edge = 4.00 angstrom
potential Fourier coefficient = 2.00 eV
kinetic cutoff = 200 eV
cubic cell in primitive vectors C = [[-1, 1, 1], [1, -1, 1], [1, 1, -1]]
W in C = W H: [[-1, 1, 1], [1, -1, 0], [1, 0, -1]]
cubic cell: H = [[1, 1, 1], [0, 2, 0], [0, 0, 2]]
  U = [[1, 0, 0], [0, 1, 0], [0, 0, 1]]
  V = [[1, -1, -1], [0, 1, 0], [0, 0, 1]]
  Smith diagonal = [1, 2, 2], group Z2xZ2
  j=[0, 0, 0] kappa=(0,0,0) |k|min=0.0000 1/angstrom, 113 waves, E1,E2 = -1.1530, 25.0319 eV
  j=[0, 0, 1] kappa=(1/2,0,1/2) |k|min=1.5708 1/angstrom, 108 waves, E1,E2 = 6.2733, 9.0566 eV
  j=[0, 1, 0] kappa=(1/2,1/2,0) |k|min=1.5708 1/angstrom, 108 waves, E1,E2 = 6.2733, 9.0566 eV
  j=[0, 1, 1] kappa=(0,1/2,1/2) |k|min=1.5708 1/angstrom, 108 waves, E1,E2 = 6.2733, 9.0566 eV
  supercell plane waves at Gamma = 437
  seven lowest supercell Gamma levels = -1.1530, 6.2733, 6.2733, 6.2733, 9.0566, 9.0566, 9.0566 eV
  lowest level = -0.042371 hartree
chain cell: H = [[1, 0, 0], [0, 1, 0], [0, 0, 4]]
  U = [[1, 0, 0], [0, 1, 0], [0, 0, 1]]
  V = [[1, 0, 0], [0, 1, 0], [0, 0, 1]]
  Smith diagonal = [1, 1, 4], group Z4
  j=[0, 0, 0] kappa=(0,0,0) |k|min=0.0000 1/angstrom, 113 waves, E1,E2 = -1.1530, 25.0319 eV
  j=[0, 0, 1] kappa=(0,0,1/4) |k|min=0.6802 1/angstrom, 104 waves, E1,E2 = 0.4845, 14.9680 eV
  j=[0, 0, 2] kappa=(0,0,1/2) |k|min=1.3603 1/angstrom, 108 waves, E1,E2 = 3.9212, 8.1343 eV
  j=[0, 0, 3] kappa=(0,0,3/4) |k|min=0.6802 1/angstrom, 104 waves, E1,E2 = 0.4845, 14.9680 eV
  supercell plane waves at Gamma = 429
  seven lowest supercell Gamma levels = -1.1530, 0.4845, 0.4845, 3.9212, 8.1343, 14.9680, 14.9680 eV
  lowest level = -0.042371 hartree
largest folding mismatch of levels = 5e-13 eV
checks complete
```
